# Longitudinal and transverse dispersion of a dipole-coupled oscillator chain: a numerical check

```python
"""
Infinite chain of dipole-coupled Lorentz oscillators, quasistatic limit.
Result under test, for waves exp(i k x - i w t) and theta = k d:
    w^2 + i gamma w = w0^2 - 2 b Omega^2 S(theta),  S = sum cos(n theta)/n^3
    b = 2 (longitudinal), b = -1 (transverse)
    group velocity = b Omega^2 d C(theta)/w,        C = sum sin(n theta)/n^2
so the two velocities have opposite signs for 0 < theta < pi.
w0: single-oscillator frequency, gamma: damping rate, d: spacing,
Omega^2: oscillator strength/(4 pi eps0 d^3).
Example: chain of polar-crystal spheres, energies in meV. The phonon energies are
roughly MgO-like, but the 1 meV damping is a model value: at room temperature the
resonance of a real MgO sphere is nearer 3 meV wide, and the decay distances are
then nearly three times shorter than those printed.
Decay distances are |group velocity|/gamma, which holds for a freely moving pulse.
"""
from math import factorial, sqrt, pi, log
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

BOND = {"L": 2.0, "T": -1.0}
ZETA3 = float(mp.zeta(3))


def S(theta):
    return float(mp.clcos(3, theta))


def C(theta):
    return float(mp.clsin(2, theta))


# ---------- example parameters ----------
E_TO, E_LO, eps_inf, gamma = 50.0, 89.0, 3.0, 1.0   # meV, meV, 1, meV
radius, spacing = 25.0, 75.0                        # nm
theta_ex = 0.3
hbar_eV = const.hbar / const.e
hbar_c = const.hbar * const.c / const.e * 1e12      # meV nm
to_km_s = 1e-3 * spacing * 1e-9 / hbar_eV / 1e3     # meV per radian -> km/s
ratio3 = (radius / spacing) ** 3
beta = (eps_inf - 1) / (eps_inf + 2)
w0sq = (eps_inf * E_LO**2 + 2 * E_TO**2) / (eps_inf + 2)
F = 3 * eps_inf * (E_LO**2 - E_TO**2) / (eps_inf + 2) ** 2
Om2 = F * ratio3
w0 = sqrt(w0sq)
rel = Om2 / w0sq


def omega(theta, kind):
    return sqrt(w0sq - 2 * BOND[kind] * Om2 * S(theta))


def slope(theta, kind):
    """d(omega)/d(theta) in meV, undamped."""
    return BOND[kind] * Om2 * C(theta) / omega(theta, kind)


# ---------- sphere polarizability against its resonant form ----------
for E in (20.0, 70.0, 76.0, 120.0):
    w = E**2 + 1j * gamma * E
    eps = eps_inf * (E_LO**2 - w) / (E_TO**2 - w)
    assert abs((eps - 1) / (eps + 2) - beta - F / (w0sq - w)) < 1e-9

# ---------- Coulomb energy of dipoles made of charge pairs ----------


def pair_energy(n, axis, delta=1e-3):
    u = np.array(axis, float) * delta / 2
    R = np.array([float(n), 0.0, 0.0])
    total = 0.0
    for s1 in (1, -1):
        for s2 in (1, -1):
            total += s1 * s2 / np.linalg.norm(R + s2 * u - s1 * u)
    return total / delta**2


for kind, axis in (("L", (1, 0, 0)), ("T", (0, 1, 0))):
    energies = [pair_energy(n, axis) for n in range(1, 201)]
    sums = []
    for theta in (0.0, 0.3, 1.0, 2.5):
        direct = 2 * sum(np.cos(theta * (i + 1)) * e
                         for i, e in enumerate(energies))
        assert abs(direct + 2 * BOND[kind] * S(theta)) < 1e-4
        sums.append(direct)
    # dephasing weakens the k = 0 interaction in both polarizations
    assert abs(sums[1]) < abs(sums[0]) and sums[1] * sums[0] > 0

# ---------- periodic ring: diagonalization, damping, stability ----------
N_ring = 24
images = np.arange(-2000, 2001) * N_ring
couple = np.zeros(N_ring)
for j in range(N_ring):
    r = np.abs(j + images).astype(float)
    couple[j] = np.sum(1 / r[r > 0] ** 3)
idx = np.arange(N_ring)
K = couple[(idx[:, None] - idx[None, :]) % N_ring]
for kind, b in BOND.items():
    D = np.eye(N_ring) - b * rel * K
    predicted = np.sort([(omega(2 * pi * q / N_ring, kind) / w0) ** 2
                         for q in range(N_ring)])
    assert np.max(np.abs(np.linalg.eigvalsh(D) - predicted)) < 1e-8
    g = gamma / w0
    first_order = np.block([[np.zeros_like(D), np.eye(N_ring)],
                            [-D, -g * np.eye(N_ring)]])
    modes = 1j * np.linalg.eigvals(first_order)
    modes = modes[modes.real > 0]
    assert len(modes) == N_ring
    assert np.max(np.abs(modes.imag + g / 2)) < 1e-7
    assert np.max(np.abs(np.sort(modes.real)
                         - np.sqrt(predicted - g**2 / 4))) < 1e-7
    limit = 1 / (4 * ZETA3) if kind == "L" else 1 / (1.5 * ZETA3)
    for factor, stable in ((0.99, True), (1.01, False)):
        low = np.linalg.eigvalsh(np.eye(N_ring) - b * factor * limit * K)[0]
        assert (low > 0) == stable

# ---------- sign, maximum and small-argument form of C ----------
grid = np.linspace(0.002, pi - 0.002, 1000)
C_grid = np.array([C(t) for t in grid])
assert C_grid.min() > 0
assert abs(grid[np.argmax(C_grid)] - pi / 3) < 0.005
for t in (0.05, 0.3):
    assert abs(C(t) - t * (1 - log(t)) - t**3 / 72) < 1e-6
    S_small = ZETA3 + t**2 / 2 * log(t) - 0.75 * t**2 - t**4 / 288
    assert abs(S(t) - S_small) < 1e-6

# ---------- group velocity from differences of the explicit sum ----------
n_big = np.arange(1, 100001, dtype=float)
for kind, b in BOND.items():
    for t in (0.1, 0.3, 1.5, 2.8):
        w_pm = [sqrt(w0sq - 2 * b * Om2 * np.sum(np.cos(n_big * x) / n_big**3))
                for x in (t + 1e-4, t - 1e-4)]
        assert abs((w_pm[0] - w_pm[1]) / 2e-4 - slope(t, kind)) < 1e-4

# ---------- packet in a long open chain: motion of energy and crests ----------
N = 601
site = np.arange(N) - N // 2
dist = np.abs(site[:, None] - site[None, :]).astype(float)
np.fill_diagonal(dist, np.inf)
t_run = 3000.0                                      # in units of 1/w0
packet = {}
for kind, b in BOND.items():
    lam, V = np.linalg.eigh(np.eye(N) - b * rel / dist**3)
    freq = np.sqrt(lam)
    wk = omega(theta_ex, kind) / w0
    envelope = np.exp(-site**2 / (2 * 25.0**2))
    p_start = envelope * np.cos(theta_ex * site)
    a0 = V.T @ p_start
    b0 = V.T @ (wk * envelope * np.sin(theta_ex * site))

    def evolve(t):
        c, s = np.cos(freq * t), np.sin(freq * t)
        return V @ (c * a0 + s * b0 / freq), V @ (-freq * s * a0 + c * b0)

    p, v = evolve(t_run)
    weight = p**2 + (v / wk) ** 2
    shift = np.sum(site * weight) / np.sum(weight)
    expected = slope(theta_ex, kind) / w0 * t_run
    assert abs(shift / expected - 1) < 0.02         # finite packet width
    wave = np.exp(-1j * theta_ex * site)
    turn = np.angle(np.sum(evolve(1.0)[0] * wave) / np.sum(p_start * wave))
    assert abs(turn + wk) < 0.01                    # crests move towards +x
    packet[kind] = (shift, expected)
assert packet["L"][0] > 0 > packet["T"][0]

# ---------- background polarizability and higher multipoles ----------


def sphere_chain(theta, m, lmax):
    """Frequency (meV) of the dipole-like mode of touching-free spheres."""
    n = np.arange(1, 3001, dtype=float)
    M = np.zeros((lmax, lmax), complex)
    for l in range(1, lmax + 1):
        for k in range(1, lmax + 1):
            q = l + k + 1
            norm = sqrt(factorial(l + m) * factorial(l - m)
                        * factorial(k + m) * factorial(k - m))
            lattice = np.sum(np.exp(1j * n * theta) / n**q)
            both = ((-1) ** (k + m) * lattice
                    + (-1) ** (l + m) * np.conj(lattice))
            M[l - 1, k - 1] = (l / (2 * l + 1)) * (
                (l == k) + (radius / spacing) ** q
                * factorial(l + k) / norm * both)
    vals, vecs = np.linalg.eig(M)
    pick = np.argmax(np.abs(vecs[0]))
    assert abs(vals[pick].imag) < 1e-9
    eps = 1 - 1 / vals[pick].real
    return sqrt((eps_inf * E_LO**2 - eps * E_TO**2) / (eps_inf - eps))


def with_background(theta, kind):
    x = 2 * BOND[kind] * S(theta) * ratio3
    return sqrt(w0sq - F * x / (1 - beta * x))


def numeric_slope(f):
    return (f(theta_ex + 0.005) - f(theta_ex - 0.005)) / 0.01


corrected = {}
for kind, m in (("L", 0), ("T", 1)):
    for t in (0.1, 0.3, 2.0):
        assert abs(sphere_chain(t, m, 1) - with_background(t, kind)) < 1e-4
    full = sphere_chain(theta_ex, m, 8)
    assert abs(full - sphere_chain(theta_ex, m, 6)) < 1e-3
    s_back = numeric_slope(lambda t: with_background(t, kind))
    s_full = numeric_slope(lambda t: sphere_chain(t, m, 8))
    assert s_back * BOND[kind] > 0 and s_full * BOND[kind] > 0
    corrected[kind] = (with_background(theta_ex, kind), full, s_back, s_full)

# ---------- retardation ----------
r_s, k_s = sp.symbols("r k", positive=True)
G = sp.exp(sp.I * k_s * r_s) / r_s
ph = sp.exp(sp.I * k_s * r_s) / r_s**3
along = k_s**2 * G + sp.diff(G, r_s, 2)
across = k_s**2 * G + sp.diff(G, r_s) / r_s
assert sp.simplify((along - 2 * (1 - sp.I * k_s * r_s) * ph) / ph) == 0
assert sp.simplify((across + (1 - sp.I * k_s * r_s
                              - k_s**2 * r_s**2) * ph) / ph) == 0


def retarded_sum(theta, kappa, kind):
    """Real lattice sum that replaces 2 b S; kappa = w d/c."""
    total = mp.mpf(0)
    for sign in (1, -1):
        z = mp.expj(kappa + sign * theta)
        term = mp.polylog(3, z) - 1j * kappa * mp.polylog(2, z)
        if kind == "T":
            term += kappa**2 * mp.log(1 - z)
        total += mp.re(term)
    return BOND[kind] * total


def retarded_slope(theta, kappa, kind):
    return float(mp.diff(lambda t: retarded_sum(t, kappa, kind), theta))


kappa = omega(0.0, "T") * spacing / hbar_c
n_big = np.arange(1, 400001, dtype=float)
field = np.exp(1j * kappa * n_big) / n_big**3
kernels = {"L": 2 * (1 - 1j * kappa * n_big) * field,
           "T": -(1 - 1j * kappa * n_big - (kappa * n_big) ** 2) * field}
ret_change = {}
for kind, b in BOND.items():
    direct = 2 * np.sum(np.cos(n_big * theta_ex) * kernels[kind].real)
    assert abs(direct - float(retarded_sum(theta_ex, kappa, kind))) < 1e-6
    ratio = retarded_slope(theta_ex, kappa, kind) / (-2 * b * C(theta_ex))
    ret_change[kind] = 100 * (ratio - 1)
turning = brentq(lambda t: retarded_slope(t, kappa, "T"),
                 1.001 * kappa, 3 * kappa)
# frequency slope has the sign opposite to that of the sum's slope
assert retarded_slope(0.5 * (kappa + turning), kappa, "T") < 0
for t in (1.05 * turning, 2 * turning, 0.3, 1.0, 2.5):
    assert retarded_slope(t, kappa, "T") > 0
for t in (1.01 * kappa, turning, 0.3, 1.0, 2.5):
    assert retarded_slope(t, kappa, "L") < 0

# ---------- printed numbers ----------
print(f"transverse-optical phonon energy: {E_TO:.1f} meV")
print(f"longitudinal-optical phonon energy: {E_LO:.1f} meV")
print(f"eps_inf: {eps_inf:.1f}; damping hbar*gamma: {gamma:.1f} meV")
print(f"sphere radius: {radius:.0f} nm; spacing: {spacing:.0f} nm")
print(f"background factor beta: {beta:.3f}")
print(f"strength F: {F:.1f} meV^2")
print(f"single-sphere energy hbar*w0: {w0:.3f} meV")
print(f"coupling Omega^2: {Om2:.2f} meV^2; Omega: {sqrt(Om2):.3f} meV")
print(f"Omega^2/w0^2: {rel:.5f}")
print(f"stability limit of that ratio, L: {1/(4*ZETA3):.4f}")
print(f"stability limit of that ratio, T: {1/(1.5*ZETA3):.4f}")
print(f"zeta(3): {ZETA3:.5f}")
print(f"S(0.3): {S(theta_ex):.5f}; C(0.3): {C(theta_ex):.5f}")
print(f"theta(1-ln theta) at 0.3: {theta_ex*(1-log(theta_ex)):.5f}")
print(f"C at its maximum, theta=pi/3: {C(pi/3):.5f}")
for kind in "LT":
    s = slope(theta_ex, kind)
    print(f"{kind} energy at kd=0: {omega(0.0, kind):.3f} meV")
    print(f"{kind} energy at kd=0.3: {omega(theta_ex, kind):.3f} meV")
    print(f"{kind} energy at kd=pi: {omega(pi, kind):.3f} meV")
    print(f"{kind} d(hbar w)/d(kd) at 0.3: {s:.4f} meV")
    print(f"{kind} group velocity at 0.3: {s*to_km_s:.1f} km/s")
    print(f"{kind} energy decay distance: {abs(s)/gamma:.2f} spacings")
    print(f"{kind} linewidth for 10 spacings: {abs(s)/10:.3f} meV")
    print(f"{kind} undamped packet shift: {packet[kind][0]:.2f} spacings")
    print(f"{kind} shift from formula: {packet[kind][1]:.2f} spacings")
    e_b, e_f, s_b, s_f = corrected[kind]
    print(f"{kind} energy at 0.3 with background: {e_b:.3f} meV")
    print(f"{kind} energy at 0.3 with multipoles too: {e_f:.3f} meV")
    print(f"{kind} velocity with background: {s_b*to_km_s:.1f} km/s")
    print(f"{kind} velocity with multipoles too: {s_f*to_km_s:.1f} km/s")
    print(f"{kind} retardation change of sum slope: {ret_change[kind]:.2f} %")
print(f"packet run time times w0: {t_run:.0f}")
print(f"light line, kd: {kappa:.5f}")
print(f"transverse turning point, kd: {turning:.5f}")
print(f"turning point / light line: {turning/kappa:.3f}")
print("all good")
```

It prints:

```
transverse-optical phonon energy: 50.0 meV
longitudinal-optical phonon energy: 89.0 meV
eps_inf: 3.0; damping hbar*gamma: 1.0 meV
sphere radius: 25 nm; spacing: 75 nm
background factor beta: 0.400
strength F: 1951.6 meV^2
single-sphere energy hbar*w0: 75.846 meV
coupling Omega^2: 72.28 meV^2; Omega: 8.502 meV
Omega^2/w0^2: 0.01256
stability limit of that ratio, L: 0.2080
stability limit of that ratio, T: 0.5546
zeta(3): 1.20206
S(0.3): 1.08035; C(0.3): 0.66157
theta(1-ln theta) at 0.3: 0.66119
C at its maximum, theta=pi/3: 1.01494
L energy at kd=0: 73.519 meV
L energy at kd=0.3: 73.758 meV
L energy at kd=pi: 77.545 meV
L d(hbar w)/d(kd) at 0.3: 1.2966 meV
L group velocity at 0.3: 147.7 km/s
L energy decay distance: 1.30 spacings
L linewidth for 10 spacings: 0.130 meV
L undamped packet shift: 51.18 spacings
L shift from formula: 51.29 spacings
L energy at 0.3 with background: 73.613 meV
L energy at 0.3 with multipoles too: 73.533 meV
L velocity with background: 169.0 km/s
L velocity with multipoles too: 150.0 km/s
L retardation change of sum slope: 0.22 %
T energy at kd=0: 76.983 meV
T energy at kd=0.3: 76.869 meV
T energy at kd=pi: 74.982 meV
T d(hbar w)/d(kd) at 0.3: -0.6221 meV
T group velocity at 0.3: -70.9 km/s
T energy decay distance: 0.62 spacings
T linewidth for 10 spacings: 0.062 meV
T undamped packet shift: -24.56 spacings
T shift from formula: -24.61 spacings
T energy at 0.3 with background: 76.837 meV
T energy at 0.3 with multipoles too: 76.775 meV
T velocity with background: -66.6 km/s
T velocity with multipoles too: -85.3 km/s
T retardation change of sum slope: -0.22 %
packet run time times w0: 3000
light line, kd: 0.02926
transverse turning point, kd: 0.03187
turning point / light line: 1.089
all good
```
